Dear colleague,

Every strictly positive density on a ring that integrates to the particle number, and whose square root has a square-integrable derivative, is a ground-state density, provided that you admit ensembles as states and distributions as potentials. The eight problems below prove this and apply it to the perimeter model of benzene.

I use atomic units, $\hbar=m_e=1$, until numbers are needed. The ring has circumference $L$, functions on it are $L$-periodic, and integrals without limits run once around it. I write $\|f\|$ for the $L^2$ norm and $\|f\|_\infty$ for the supremum of $|f|$. The space $H^1$ consists of the periodic functions for which $f$ and its weak derivative $f'$ are square-integrable, with $\|f\|_{H^1}^2=\|f\|^2+\|f'\|^2$. A potential $v$ is an element of the dual space $H^{-1}$: a real linear functional $g\mapsto\langle v,g\rangle$ on real $g\in H^1$ with $|\langle v,g\rangle|\le\|v\|_{H^{-1}}\|g\|_{H^1}$. An ordinary function acts by $\langle v,g\rangle=\int vg\,dx$.

The particles are $N$ fermions of one spin direction, with normalised, antisymmetric, periodic wave functions. Their kinetic energy is $T=-\frac12\sum_j\partial_j^2$, and their pair interaction $W$ is a bounded, non-negative multiplication operator, which may vanish. An ensemble $\Gamma=\sum_\alpha p_\alpha|\Psi_\alpha\rangle\langle\Psi_\alpha|$, with $p_\alpha\ge0$ and $\sum_\alpha p_\alpha=1$, has the kinetic energy $T_\Gamma=\mathrm{Tr}\,\Gamma T$ and the density and energy
\begin{equation}
n_\Gamma(x)=N\sum_\alpha p_\alpha\int|\Psi_\alpha(x,x_2,\dots,x_N)|^2\,dx_2\cdots dx_N,\qquad
E_\Gamma=\mathrm{Tr}\,\Gamma(T+W)+\langle v,n_\Gamma\rangle .
\label{energy}
\end{equation}
A density is ensemble $v$-representable if it belongs to an ensemble of ground states for some $v$. The densities to be represented form the class
\begin{equation}
\mathcal A=\Big\{n:\ n(x)>0\ \mbox{for all }x,\ \ \sqrt n\in H^1,\ \ \int n\,dx=N\Big\}.
\end{equation}

\medskip\noindent\textbf{Problem 1.} Show that $H^1$ is an algebra of continuous functions, and that $\mathcal A$ is an open subset of the affine space $X=\{m\in H^1:\ m\ \mbox{real},\ \int m\,dx=N\}$.

\noindent\emph{Solution.} The Cauchy--Schwarz inequality applied to $f(x)-f(y)=\int_y^xf'\,dt$ gives $|f(x)-f(y)|\le|x-y|^{1/2}\|f'\|$, so $f$ is continuous. There is then a point $y$ where $|f|^2$ equals its mean value $\|f\|^2/L$. Integrate $(|f|^2)'$, whose modulus is at most $2|f||f'|$, from that point to any other:
\begin{equation}
\|f\|_\infty^2\le\frac{\|f\|^2}{L}+2\|f\|\,\|f'\|\le C^2\|f\|_{H^1}^2,\qquad C^2=1+\frac1L .
\label{sup}
\end{equation}
Hence every integrable function, and every point functional $\langle\delta_y,g\rangle=g(y)$, lies in $H^{-1}$. The product rule now gives
\begin{equation}
\|fg\|_{H^1}\le\|f\|_\infty\|g\|_{H^1}+\|g\|_\infty\|f'\|\le2C\|f\|_{H^1}\|g\|_{H^1},
\label{algebra}
\end{equation}
which is the algebra property.

A positive continuous function on the ring has a positive minimum. For positive $f\in H^1$ the derivatives $(1/f)'=-f'/f^2$ and $(\sqrt f)'=f'/(2\sqrt f)$ are therefore square-integrable. Together with \eqref{algebra} this shows that $\mathcal A$ is the set of strictly positive members of $X$. If $n\in\mathcal A$ has the minimum $n_{\min}$, then by \eqref{sup} every $m\in X$ in the ball
\begin{equation}
\|m-n\|_{H^1}<\frac{n_{\min}}{2C}
\label{ball}
\end{equation}
satisfies $m>n_{\min}/2$. Thus $\mathcal A$ is open in $X$.

\medskip\noindent\textbf{Problem 2.} Show that every $v\in H^{-1}$ is infinitesimally form-bounded by $T$: for each $\eta>0$ there is a constant $B_\eta$ such that
\begin{equation}
|\langle v,n_\Gamma\rangle|\le\eta\,T_\Gamma+B_\eta
\label{form}
\end{equation}
for all ensembles of finite kinetic energy. Deduce that ground states exist.

\noindent\emph{Solution.} Write $n=n_\Gamma$ and introduce $\tau(x)=\frac N2\sum_\alpha p_\alpha\int|\partial_1\Psi_\alpha|^2dx_2\cdots dx_N$, whose integral is $T_\Gamma$. Differentiating the density in \eqref{energy} and using the Cauchy--Schwarz inequality gives $n'^2\le8n\tau$, and so
\begin{equation}
\tfrac12\|(\sqrt n)'\|^2\le T_\Gamma .
\label{lower}
\end{equation}
If $n$ has zeros, you obtain this by taking $\sqrt{n+\sigma}$ first and letting the constant $\sigma>0$ tend to zero. Inequality \eqref{sup} for $f=\sqrt n$ yields $\|n\|_\infty\le N/L+2\sqrt{2NT_\Gamma}$. Since $\|n\|^2\le N\|n\|_\infty$ and $\|n'\|^2\le8T_\Gamma\|n\|_\infty$,
\begin{equation}
\|n\|_{H^1}^2\le(N+8T_\Gamma)\Big(\frac NL+2\sqrt{2NT_\Gamma}\Big).
\label{growth}
\end{equation}
So $n\in X$, and $|\langle v,n\rangle|$ grows at most as $T_\Gamma^{3/4}$. A power below one is bounded by $\eta T_\Gamma$ plus a constant, which proves \eqref{form}.

By the KLMN theorem, a symmetric form of relative bound below one, added to a closed non-negative form, defines a self-adjoint operator that is bounded below and has the same form domain. This defines the Hamiltonian $H_v$ on the wave functions of finite kinetic energy. By Rellich's theorem that domain is compactly embedded in $L^2$, because the configuration space is compact. The spectrum of $H_v$ therefore consists of eigenvalues of finite multiplicity that tend to infinity. In particular, there is a lowest eigenvalue $E_0$, separated from the next by a gap $\Delta>0$.

\medskip\noindent\textbf{Problem 3.} Define the constrained-search functional on $X$ by
\begin{equation}
F(m)=\inf_{\Gamma:\ n_\Gamma=m}\mathrm{Tr}\,\Gamma(T+W),
\end{equation}
with $F(m)=+\infty$ if no ensemble of finite kinetic energy has the density $m$. Show that $F$ is convex, and bounded on a neighbourhood of each $n\in\mathcal A$.

\noindent\emph{Solution.} Mixing two ensembles mixes their densities and their energies with the same weights. Taking infima shows that $F$ is convex, and $F\ge0$ because $T$ and $W$ are non-negative.

For an upper bound, choose $N$ distinct integers $k$ and set
\begin{equation}
\chi_k(x)=\sqrt{\frac{n(x)}N}\;e^{ik\theta(x)},\qquad\theta(x)=\frac{2\pi}N\int_0^xn(t)\,dt .
\end{equation}
The phase $\theta$ advances by $2\pi$ around the ring, so the $\chi_k$ are periodic. They are orthonormal because $(n/N)\,dx=d\theta/2\pi$, and their Slater determinant has the density $n$. Moreover $|\chi_k'|^2=[(\sqrt n)']^2/N+k^2\theta'^2n/N$. Summing over $k$, with $S=\sum k^2$, and using \eqref{lower} for the lower bound, you find
\begin{equation}
\tfrac12\|(\sqrt n)'\|^2\le F(n)\le\tfrac12\|(\sqrt n)'\|^2+\frac{2\pi^2S}{N^3}\int n^3dx+\|W\|_\infty .
\label{bounds}
\end{equation}
Apply this to any $m$ in the ball \eqref{ball}. There $\frac12\|(\sqrt m)'\|^2\le\|m'\|^2/(4n_{\min})$ and $\int m^3dx\le N\|m\|_\infty^2$, and both right-hand sides are bounded on the ball.

\medskip\noindent\textbf{Problem 4.} Prove that every $n\in\mathcal A$ is ensemble $v$-representable by some $v\in H^{-1}$.

\noindent\emph{Solution.} A convex function on a Banach space that is finite at a point and bounded above near it has a continuous subgradient there; this is the supporting-hyperplane form of the Hahn--Banach theorem. By Problem 3 it applies to $g\mapsto F(n+g)$ at $g=0$, on the space of real $g\in H^1$ with zero mean. Call the subgradient $-v$ and extend it to all of $H^1$ by choosing any value for $\langle v,1\rangle$, which fixes the additive constant of the potential. Then $v\in H^{-1}$ and
\begin{equation}
F(m)+\langle v,m\rangle\ge F(n)+\langle v,n\rangle\qquad\mbox{for all }m\in X .
\end{equation}
Every ensemble of finite kinetic energy has its density in $X$, so its energy is at least $F(n)+\langle v,n\rangle$. A sequence $\Gamma_j$ of density $n$ that approaches the infimum $F(n)$ approaches this energy. Therefore
\begin{equation}
E_0=F(n)+\langle v,n\rangle .
\label{dual}
\end{equation}

It remains to find an ensemble that attains it. Let $P$ project on the ground space of $H_v$, and let $Q=1-P$. The weight of $\Gamma_j$ outside the ground space obeys
\begin{equation}
r_j=\mathrm{Tr}\,\Gamma_jQ\le\frac{E_{\Gamma_j}-E_0}{\Delta}\longrightarrow0 .
\end{equation}
In $\Gamma_j-P\Gamma_jP=Q\Gamma_j+P\Gamma_jQ$ each term has trace norm at most $\sqrt{r_j}$, by the Cauchy--Schwarz inequality for Hilbert--Schmidt operators. The operators $P\Gamma_jP$ are bounded and act in a space of finite dimension, so a subsequence converges to some $\Gamma\ge0$ of unit trace in the ground space. Along that subsequence $\Gamma_j\to\Gamma$ in trace norm. The $L^1$ distance of two densities is at most $N$ times the trace-norm distance of their ensembles, so $n_\Gamma=n$, as required.

By the variational principle, \eqref{dual} also holds for any other potential that represents $n$, with $E_0$ the ground energy of that potential.

\medskip\noindent\textbf{Problem 5.} For $N=1$, where there is no interaction, put $u=\sqrt n$ and show that $n\in\mathcal A$ is represented by
\begin{equation}
\langle v,g\rangle=-\frac12\int u'\,\Big(\frac gu\Big)'dx .
\label{one}
\end{equation}
What does this potential look like if $n$ has kinks?

\noindent\emph{Solution.} Since $1/u\in H^1$, inequality \eqref{algebra} gives $|\langle v,g\rangle|\le C\|u'\|\,\|1/u\|_{H^1}\|g\|_{H^1}$, so $v\in H^{-1}$. By the same algebra property you can write any $\psi\in H^1$ as $\psi=uf$ with $f\in H^1$. Then
\begin{equation}
|\psi'|^2=u'^2|f|^2+uu'(|f|^2)'+u^2|f'|^2,\qquad
u'\Big(\frac{|\psi|^2}u\Big)'=u'^2|f|^2+uu'(|f|^2)' .
\end{equation}
Subtraction leaves
\begin{equation}
\frac12\int|\psi'|^2dx+\langle v,|\psi|^2\rangle=\frac12\int u^2|f'|^2dx\ge0 .
\end{equation}
The right side vanishes if and only if $f$ is constant. Thus $u$ is the non-degenerate ground state, with energy zero.

Now let $n$ be piecewise twice continuously differentiable, with finitely many kinks at points $x_j$, and write $[f]_j=f(x_j+0)-f(x_j-0)$. Integrating \eqref{one} by parts between the kinks gives
\begin{equation}
v=\frac{u''}{2u}+\sum_j\frac{[n']_j}{4n(x_j)}\,\delta_{x_j},
\label{kinks}
\end{equation}
where $u''$ is the ordinary derivative between the kinks and I have used $[u']_j/(2u)=[n']_j/(4n)$.

\medskip\noindent\textbf{Problem 6.} Take any $N$, $W=0$ and $v=w+\sum_jc_j\delta_{x_j}$, with an integrable function $w$ and finitely many points $x_j$. Show that you can read the strengths $c_j$ from a positive ground-state density.

\noindent\emph{Solution.} An orbital $\varphi\in H^1$ of energy $\varepsilon$ obeys $\varphi''=2(v-\varepsilon)\varphi$ as a distribution. Since $w\varphi$ is integrable, $\varphi'$ is continuous between the points $x_j$, and $[\varphi']_j=2c_j\varphi(x_j)$. The ground space is spanned by finitely many determinants of orbitals, so the density of a ground ensemble is a finite linear combination of products $\varphi_k\varphi_l^*$. The derivative of each product jumps by $4c_j$ times the product. Hence
\begin{equation}
c_j=\frac{[n']_j}{4n(x_j)} .
\label{cusp}
\end{equation}
If all $c_j$ vanish, $n'$ is continuous. For $W=0$ a density in $\mathcal A$ with a kink is consequently represented by no integrable function, and the theorem of Problem 4 needs the distributions.

\medskip\noindent\textbf{Problem 7.} The free-electron perimeter model of benzene places six independent electrons ($W=0$), three of each spin, on a ring with six sites $x_j=jd$. Take the assumed spacing $d=0.14$ nm, so that $L=6d=0.840$ nm. Which densities per spin does the theorem cover? For the uniform density, find a potential, the value of $F$ and the gap.

\noindent\emph{Solution.} Each spin channel is a system with $N=3$. Every strictly positive $H^1$ profile that you normalise to three electrons is therefore ensemble $v$-representable, whether or not it has sixfold symmetry.

For $v=0$ the orbitals are the plane waves $e^{2\pi ikx/L}/\sqrt L$, with energies $\pi^2k^2/(18d^2)$. The ground state fills $k=0,\pm1$ and has the uniform density $n=3/L$. Equation \eqref{dual} and the step from $|k|=1$ to $|k|=2$ give
\begin{equation}
F=\frac{\pi^2}{9d^2},\qquad\Delta=\frac{\pi^2}{6d^2}.
\end{equation}
This $F$ equals the upper bound in \eqref{bounds} with $S=2$. In laboratory units $1/d^2$ becomes $\hbar^2/(m_ed^2)=3.89$ eV, so the model has $F=4.26$ eV per spin and $\Delta=6.40$ eV.

\medskip\noindent\textbf{Problem 8.} Let the density of this model peak at the sites. For $0<\gamma<\frac12$ define $a>0$ and $0<b<\pi/3$ by
\begin{equation}
a\tanh\frac a2=\gamma,\qquad\cos b-\gamma\,\frac{\sin b}b=\frac12 .
\label{ab}
\end{equation}
On the cell $0\le x\le d$ put $s=x/d-\frac12$, and repeat in all six cells the density per spin
\begin{equation}
n=\frac1L\Big(\frac{\cosh^2as}{I_0}+\frac{2\rho(s)}{I_1}\Big),\qquad
\rho(s)=1-\tfrac12\cos b+\big(\tfrac12-\cos b\big)\cos2bs ,
\label{target}
\end{equation}
where $I_0=\frac12(1+\sinh a/a)$ and $I_1=1-\frac12\cos b+(\frac12-\cos b)\sin b/b$ are the cell averages of $\cosh^2as$ and $\rho$. Find a potential that represents $n$, and evaluate the gap and $F(n)$ for the assumed value $\gamma=0.3$.

\noindent\emph{Solution.} Since $\cos b>\frac12$, you have $\rho(s)\ge\rho(0)=\frac32(1-\cos b)>0$. The density is even in $s$, hence continuous across the sites; it is piecewise smooth and integrates to three. So $n\in\mathcal A$, and Problem 4 guarantees a potential.

By \eqref{ab}, both $\cosh^2as$ and $\rho$ have the logarithmic derivative $\pm2\gamma$ with respect to $s$ at $s=\pm\frac12$. Thus $[n']_j=-4\gamma\,n(x_j)/d$. Problem 6 excludes an integrable potential, and \eqref{cusp} with the trial choice $w=0$ gives
\begin{equation}
v=-\frac\gamma d\sum_{j=0}^5\delta_{jd}.
\label{comb}
\end{equation}

To verify it, classify the orbitals by Bloch's theorem, $\varphi(x+d)=e^{iK}\varphi(x)$, where $K$ is a multiple of $\pi/3$. Write their energies as $q^2/(2d^2)$, with $q$ real or imaginary. For $\sin q\ne0$ the solution in a cell is, up to normalisation,
\begin{equation}
\varphi=\sin q\big(\tfrac12-s\big)+e^{iK}\sin q\big(\tfrac12+s\big).
\label{bloch}
\end{equation}
At the site $x=0$ its value is $\sin q$, and its slope jumps by $2q(\cos K-\cos q)/d$. The jump condition of Problem 6 becomes
\begin{equation}
\cos K=D(q),\qquad D(q)=\cos q-\gamma\,\frac{\sin q}q ,
\end{equation}
which holds at $q=0$ as a limit. For $q=iy$ the function $D$ is a power series in $y^2$ with positive coefficients. For $0<q\le2\pi/3$ it obeys $dD/dq\le-\sin q+\gamma q/3<0$. So $D$ falls monotonically with rising energy, from $+\infty$ to $D(2\pi/3)<-\frac12$, and passes $1$, $\frac12$ and $-\frac12$ in turn. All remaining orbitals, including those with $q$ a positive multiple of $\pi$, have $q>2\pi/3$ and lie higher.

The lowest level is therefore $K=0$, with $q=ia$ and $\varphi\propto\cosh as$. The next is the pair $K=\pm\pi/3$, with $q=b$, for which \eqref{bloch} gives $|\varphi|^2=\rho$. The first empty level is the pair $K=\pm2\pi/3$, with $q=b_2$ and $D(b_2)=-\frac12$. The three-electron ground state is a single non-degenerate determinant with the density \eqref{target}, which proves that \eqref{comb} represents $n$. Its gap and, by \eqref{dual}, its kinetic energy are
\begin{equation}
\Delta=\frac{b_2^2-b^2}{2d^2},\qquad
F(n)=\frac1{d^2}\Big(-\frac{a^2}2+b^2+\gamma L\,n(x_0)\Big).
\end{equation}

For the assumed parameters $a=0.795$, $b=0.680$ and $b_2=1.93$. The density per spin is $3.97$ nm$^{-1}$ at a site and $3.37$ nm$^{-1}$ midway between sites. Each attractive delta function has the strength $\gamma\hbar^2/(m_ed)=0.163$ eV\,nm. The occupied levels lie at $-1.23$ eV and, twice, at $0.900$ eV, and the gap is $6.37$ eV. The kinetic energy per spin is $F(n)=4.46$ eV, between the bounds $0.211$ eV and $4.51$ eV that \eqref{bounds} gives with $S=2$.

If you insert $n/3$ into the one-particle formula \eqref{kinks}, you recover the same six delta functions, but also the term $u''/(2u)$, which equals $1.40$ eV midway between sites and $0.945$ eV next to a site. That potential differs from \eqref{comb} by more than a constant, and it represents $n/3$ for one particle. The potential \eqref{comb} represents $n$ for three particles; with both spin channels filled, it gives the model's six electrons the ground-state density $2n$ and the kinetic energy $2F(n)=8.93$ eV.